**Spin drop per magnon in an elliptically precessing film**

The program tests that one magnon of energy $\omega$ lowers the expected spin along the equilibrium axis by $s=A/\omega=(r+1/r)/2$ in units of $\hbar$. Here $A$ is the number-conserving coefficient of the boson Hamiltonian and $r$ is the axis ratio of the precession ellipse. It asserts agreement of this formula with macrospin diagonalization extrapolated to large spin, with explicit boson matrices, and with the integrated classical motion. It also asserts the boson-number probabilities, the spin removed by three microwave polarizations in undamped motion, and the energy-slope rule for a tilted field. For a permalloy-like film at 50 mT the output gives $s=2.40$ for the uniform mode and 1.03 for a 50 nm wave along the magnetization. A control with two equally hard transverse axes gives 1. In a 0.6 T field tilted by 60 degrees, the drop along the field is 0.65, while simple projection would give 0.97. A layer-resolved film calculation and estimates of damping, anisotropy, thermal magnons and orbital moment show the size of what the simple model omits.

## Check in Python

```python
# Result under test: one magnon of energy w lowers the expectation of the total
# spin along the equilibrium axis by s = A/w = (r + 1/r)/2 (units of hbar),
# with r the axis ratio of the precession ellipse; s = 1 only for a circle.
# Symbols: b static field, M demagnetizing field of the film, both in
# tesla and standing for energies g*muB*field; x film normal, z static axis;
# A number-conserving and B pair amplitude of the boson Hamiltonian;
# sx, sy restoring fields for tilts along x and y; lam = 2*Aex/Ms.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

# ---- rough typical values for a permalloy-like film
b, M = 0.050, 1.0
thickness, stiffness_const = 20e-9, 13e-12
g_factor, damping, temperature = 2.1, 0.007, 300.0
anisotropy_field = 0.0005
Ms = M / const.mu_0
lam = 2 * stiffness_const / Ms
muB = const.physical_constants["Bohr magneton"][0]
joule_per_tesla = g_factor * muB
micro_ev = joule_per_tesla / const.e * 1e6
ghz = joule_per_tesla / const.h / 1e9


def film_factor(p):
    return 1.0 if p == 0 else -math.expm1(-p) / p


def film_stiffness(k, angle, d):
    f = film_factor(k * d)
    common = b + lam * k**2
    return common + M * f, common + M * (1 - f) * math.sin(angle)**2


def energy_and_spin(sx, sy):
    w = math.sqrt(sx * sy)
    return w, (sx + sy) / (2 * w)


w0, s0 = energy_and_spin(*film_stiffness(0.0, 0.0, thickness))
ratio = math.sqrt((b + M) / b)
assert abs(s0 - (ratio + 1 / ratio) / 2) < 1e-12


# ---- exact quantum macrospin
def macrospin(S, field, hard, tilt=0.0, both_axes=False):
    m = np.arange(S, -S - 1, -1.0)
    raising = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    Sx = (raising + raising.T) / 2
    hard_term = Sx @ Sx
    if both_axes:
        diff = raising - raising.T
        hard_term = hard_term - diff @ diff / 4
    S_field = math.cos(tilt) * np.diag(m) + math.sin(tilt) * Sx
    H = -field * S_field + hard / (2 * S) * hard_term
    e, v = eigh(H, subset_by_index=[0, 1])
    mean = [v[:, i] @ S_field @ v[:, i] for i in (0, 1)]
    return np.array([e[1] - e[0], mean[0] - mean[1]])


def large_spin_limit(field, hard, tilt=0.0):
    # removes the leading 1/S correction
    return 2 * macrospin(600, field, hard, tilt) - macrospin(300, field, hard, tilt)


exact_w, exact_s = large_spin_limit(b, M)
assert abs(exact_w / w0 - 1) < 3e-3
assert abs(exact_s / s0 - 1) < 3e-3
circular_s = macrospin(50, b, M, both_axes=True)[1]
assert abs(circular_s - 1) < 1e-8

# ---- field tilted out of the plane: moment along the field axis
tilt_field, tilt = 0.6, math.radians(60)


def tilted_mode(field):
    psi = brentq(lambda p: field * math.sin(p - tilt) + M / 2 * math.sin(2 * p),
                 0.0, tilt)
    along = field * math.cos(psi - tilt)
    w, s = energy_and_spin(along + M * math.cos(2 * psi),
                           along - M * math.sin(psi)**2)
    return w, s, psi


step = 1e-4
tilt_w, tilt_s, psi = tilted_mode(tilt_field)
tilt_slope = (tilted_mode(tilt_field + step)[0]
              - tilted_mode(tilt_field - step)[0]) / (2 * step)
tilt_projection = tilt_s * math.cos(psi - tilt)
tilt_exact_w, tilt_exact_s = large_spin_limit(tilt_field, M, tilt)
assert abs(tilt_exact_w / tilt_w - 1) < 3e-3
assert abs(tilt_exact_s / tilt_slope - 1) < 5e-3
assert abs(tilt_exact_s - tilt_projection) > 0.05
kittel_slope = (math.sqrt((b + step) * (b + step + M))
                - math.sqrt((b - step) * (b - step + M))) / (2 * step)
assert abs(kittel_slope / s0 - 1) < 1e-4

# ---- boson-number content of the uniform magnon
A0, B0 = b + M / 2, M / 2
a = np.diag(np.sqrt(np.arange(1.0, 400)), 1)
number = np.arange(400.0)
H = A0 * np.diag(number) + B0 / 2 * (a @ a + a.T @ a.T)
e, v = eigh(H, subset_by_index=[0, 1])
weights = v**2
t2 = ((A0 - w0) / B0)**2
for m in range(5):
    formula = (math.factorial(2*m + 1) / (4**m * math.factorial(m)**2)
               * t2**m * (1 - t2)**1.5)
    assert abs(weights[2*m + 1, 1] - formula) < 1e-8
assert weights[::2, 1].sum() < 1e-12
zero_point = number @ weights[:, 0]
one_magnon = number @ weights[:, 1]
assert abs(e[1] - e[0] - w0) < 1e-8
assert abs(one_magnon - zero_point - s0) < 1e-8

# ---- travelling magnon: pairs of opposite wavevectors
k500, k50 = 2 * math.pi / 500e-9, 2 * math.pi / 50e-9
sx, sy = film_stiffness(k500, 0.0, thickness)
w_par, s_par = energy_and_spin(sx, sy)
Ak, Bk = (sx + sy) / 2, (sx - sy) / 2
pairs = np.arange(400.0)


def pair_sector(extra):
    hop = Bk * np.sqrt(pairs[1:] * (pairs[1:] + extra))
    H = np.diag(Ak * (2 * pairs + extra)) + np.diag(hop, 1) + np.diag(hop, -1)
    e, v = eigh(H, subset_by_index=[0, 0])
    return e[0], v[:, 0]**2


e_vac, p_vac = pair_sector(0)
e_one, p_one = pair_sector(1)
tk2 = ((Ak - w_par) / Bk)**2
for m in range(5):
    assert abs(p_one[m] - (m + 1) * tk2**m * (1 - tk2)**2) < 1e-8
gain_forward = (pairs + 1) @ p_one - pairs @ p_vac
gain_backward = pairs @ p_one - pairs @ p_vac
assert abs(e_one - e_vac - w_par) < 1e-8
assert abs(gain_forward + gain_backward - s_par) < 1e-8
assert abs(gain_forward - (s_par + 1) / 2) < 1e-8


# ---- undamped classical spin driven at resonance; the circular drive turns in
# the sense of the precession; fourth variable: spin removed by rf
def motion(t, y, drive, polarization, duration):
    mx, my, mz, _ = y
    envelope = drive * math.sin(math.pi * t / duration)**2
    hx = envelope * polarization[0] * math.cos(w0 * t)
    hy = -envelope * polarization[1] * math.sin(w0 * t)
    bx = hx - M * mx
    return [my * b - mz * hy, mz * bx - mx * b, mx * hy - my * bx,
            my * hx - mx * hy]


period = 2 * math.pi / w0
rf_share = {}
for name, pol, expected in (("circular", (1, 1), 1.0),
                            ("normal", (1, 0), ratio),
                            ("in-plane", (0, 1), 1 / ratio)):
    options = dict(method="DOP853", rtol=1e-10, atol=1e-14)
    duration = 40 * period
    driven = solve_ivp(motion, (0, duration), [0, 0, 1, 0],
                       args=(3e-6, pol, duration), **options)
    times = np.linspace(0, period, 401)
    free = solve_ivp(motion, (0, period), driven.y[:, -1], t_eval=times,
                     args=(0.0, pol, period), **options)
    mx, my, mz, removed = free.y
    size = np.abs(my).max()
    assert abs(mx[-1] - mx[0]) + abs(my[-1] - my[0]) < 2e-3 * size
    deviation = ((mx**2 + my**2) / (1 + mz))[:-1].mean()
    energy = b * deviation + M / 2 * (mx[:-1]**2).mean()
    area = abs(np.sum(mx[:-1] * my[1:] - mx[1:] * my[:-1])) / 2
    action = area / (2 * math.pi)
    assert abs(energy / (w0 * action) - 1) < 2e-3
    assert abs(deviation / action / s0 - 1) < 2e-3
    assert abs(size / np.abs(mx).max() / ratio - 1) < 2e-3
    rf_share[name] = removed[-1] / action
    assert abs(rf_share[name] / expected - 1) < 0.02
    if name == "circular":
        spin_per_action = deviation / action

# ---- dipolar factor and exchange field from their defining integrals
p = k500 * thickness
in_plane_factor = quad(lambda u: np.sinc(u / (2 * math.pi))**2
                       * p**2 / (p**2 + u**2) / math.pi,
                       0, 400, limit=1000, points=[p, 5.0])[0]
assert abs(in_plane_factor - (1 - film_factor(p))) < 1e-5
phase = np.linspace(0, 2 * math.pi, 2000, endpoint=False)
tilt_wave = 1e-3 * np.cos(phase)
mz_wave = np.sqrt(1 - tilt_wave**2)
slope_x = np.gradient(tilt_wave, phase)[1:-1] * k500
slope_z = np.gradient(mz_wave, phase)[1:-1] * k500
exchange_cost = stiffness_const * np.mean(slope_x**2 + slope_z**2)
field_cost = Ms * np.mean(tilt_wave**2 / (1 + mz_wave))
assert abs(exchange_cost / field_cost / (lam * k500**2) - 1) < 3e-3


# ---- film resolved into layers: no assumed thickness profile
def layered_film(k, angle, d, layers=20):
    delta = d / layers
    x = (np.arange(layers) + 0.5) * delta
    sep = x[:, None] - x[None, :]
    half = k * delta / 2
    kernel = np.exp(-k * np.abs(sep)) * delta * (math.sinh(half) / half)**2
    np.fill_diagonal(kernel, 2 / k * (1 - film_factor(k * delta)))
    ky, one = k * math.sin(angle), np.eye(layers)
    bend = 2 * one - np.eye(layers, k=1) - np.eye(layers, k=-1)
    bend[0, 0] = bend[-1, -1] = 1
    common = b * one + lam * (k**2 * one + bend / delta**2)
    xx = common + M * (one - k / 2 * kernel)
    yy = common + M * ky**2 / (2 * k) * kernel
    xy = M * 0.5j * ky * np.sign(sep) * kernel
    K = np.block([[xx, xy], [xy, yy]])
    gyro = np.block([[0 * one, -1j * one], [1j * one, 0 * one]])
    inverse_w, vec = eigh(gyro, K)
    mode = vec[:, -1]
    spin = np.vdot(mode, mode).real / np.vdot(mode, gyro @ mode).real
    return 1 / inverse_w[-1], spin


waves = {}
for label, k, angle in (("500 nm along M", k500, 0.0),
                        ("500 nm across M", k500, math.pi / 2),
                        ("50 nm along M", k50, 0.0)):
    simple = energy_and_spin(*film_stiffness(k, angle, thickness))
    waves[label] = simple + layered_film(k, angle, thickness)
for angle in (0.0, math.pi / 2):
    simple = energy_and_spin(*film_stiffness(k500, angle, 5e-9))
    resolved = layered_film(k500, angle, 5e-9)
    assert max(abs(resolved[i] / simple[i] - 1) for i in (0, 1)) < 1e-3
for label in ("500 nm along M", "500 nm across M"):
    w, s, wl, sl = waves[label]
    assert abs(wl / w - 1) < 0.05 and abs(sl / s - 1) < 0.05
assert 1 < waves["50 nm along M"][3] < waves["500 nm along M"][3]

# ---- sizes of neglected effects
left = np.array([[1, -damping], [damping, 1]])
right = np.array([[0, b], [-(b + M), 0]])
decay = -np.linalg.eigvals(np.linalg.solve(left, right)).real[0]
assert abs(decay / w0 / (damping * s0) - 1) < 1e-3
lifetime_ns = 1e9 / (2 * decay * joule_per_tesla / const.hbar)
s_anis = energy_and_spin(b + anisotropy_field + M, b + anisotropy_field)[1]
kT = const.k * temperature
occupation = 1 / math.expm1(w0 * joule_per_tesla / kT)
k_scale = math.sqrt(kT / (lam * joule_per_tesla))
bose = quad(lambda q: q**2 / math.expm1(q**2), 0, 6)[0]
thermal_density = k_scale**3 * bose / (2 * math.pi**2)
spin_density = Ms / joule_per_tesla
element_spin = spin_density * 1e-12 * thickness

print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"static field: {b*1e3:.0f} mT")
print(f"saturation induction: {M:.2f} T")
print(f"exchange stiffness: {stiffness_const*1e12:.0f} pJ/m")
print(f"g factor: {g_factor:.1f}; damping: {damping:.3f}")
print(f"temperature: {temperature:.0f} K")
print(f"uniform A: {A0*micro_ev:.2f} micro-eV")
print(f"uniform B: {B0*micro_ev:.2f} micro-eV")
print(f"uniform magnon energy: {w0*micro_ev:.2f} micro-eV")
print(f"uniform magnon frequency: {w0*ghz:.2f} GHz")
print(f"ellipse axis ratio: {ratio:.3f}")
print(f"uniform spin drop, formula: {s0:.4f} hbar")
print(f"uniform spin drop, exact large S: {exact_s:.4f} hbar")
print(f"uniform moment drop: {g_factor*s0:.3f} Bohr magnetons")
print(f"circular control spin drop: {circular_s:.6f} hbar")
print(f"mean bosons, ground state: {zero_point:.4f}")
print(f"mean bosons, one magnon: {one_magnon:.4f}")
for n in (1, 3, 5, 7):
    print(f"probability of {n} bosons, one magnon: {weights[n, 1]:.4f}")
print(f"classical deviation per action: {spin_per_action:.4f}")
for name, share in rf_share.items():
    print(f"rf spin per quantum, {name} drive: {share:.4f} hbar")
    print(f"film torque share, {name} drive: {s0-share:+.4f} hbar")
for label, (w, s, wl, sl) in waves.items():
    print(f"{label}, energy simple: {w*micro_ev:.2f} micro-eV")
    print(f"{label}, energy layered: {wl*micro_ev:.2f} micro-eV")
    print(f"{label}, spin drop simple: {s:.4f} hbar")
    print(f"{label}, spin drop layered: {sl:.4f} hbar")
print(f"500 nm along M, gain at +k: {gain_forward:.4f} bosons")
print(f"500 nm along M, gain at -k: {gain_backward:.4f} bosons")
print(f"tilted case: {tilt_field:.1f} T at {math.degrees(tilt):.0f} deg")
print(f"tilted case, M out of plane: {math.degrees(psi):.2f} deg")
print(f"tilted, drop along M, harmonic: {tilt_s:.4f} hbar")
print(f"tilted, naive projection: {tilt_projection:.4f} hbar")
print(f"tilted, energy slope: {tilt_slope:.4f} hbar")
print(f"tilted, exact large S: {tilt_exact_s:.4f} hbar")
print(f"amplitude decay rate / frequency: {decay/w0:.4f}")
print(f"magnon lifetime: {lifetime_ns:.2f} ns")
print(f"anisotropy field tried: {anisotropy_field*1e3:.1f} mT")
print(f"spin drop shift by anisotropy: {s_anis-s0:+.4f} hbar")
print(f"thermal uniform magnons: {occupation:.0f}")
print(f"their share of 1 um^2 element spin: {occupation*s0/element_spin:.1e}")
print(f"all thermal magnons / spin: {100*thermal_density/spin_density:.1f} %")
print(f"orbital share of moment: {100*(g_factor-2)/g_factor:.1f} %")
print("all tests passed")
```

Printed output:

```
film thickness: 20 nm
static field: 50 mT
saturation induction: 1.00 T
exchange stiffness: 13 pJ/m
g factor: 2.1; damping: 0.007
temperature: 300 K
uniform A: 66.86 micro-eV
uniform B: 60.78 micro-eV
uniform magnon energy: 27.85 micro-eV
uniform magnon frequency: 6.73 GHz
ellipse axis ratio: 4.583
uniform spin drop, formula: 2.4004 hbar
uniform spin drop, exact large S: 2.4004 hbar
uniform moment drop: 5.041 Bohr magnetons
circular control spin drop: 1.000000 hbar
mean bosons, ground state: 0.7002
mean bosons, one magnon: 3.1006
probability of 1 bosons, one magnon: 0.4511
probability of 3 bosons, one magnon: 0.2787
probability of 5 bosons, one magnon: 0.1434
probability of 7 bosons, one magnon: 0.0689
classical deviation per action: 2.4005
rf spin per quantum, circular drive: 1.0000 hbar
film torque share, circular drive: +1.4004 hbar
rf spin per quantum, normal drive: 4.5828 hbar
film torque share, normal drive: -2.1824 hbar
rf spin per quantum, in-plane drive: 0.2182 hbar
film torque share, in-plane drive: +2.1822 hbar
500 nm along M, energy simple: 27.67 micro-eV
500 nm along M, energy layered: 27.67 micro-eV
500 nm along M, spin drop simple: 2.1846 hbar
500 nm along M, spin drop layered: 2.1846 hbar
500 nm across M, energy simple: 48.71 micro-eV
500 nm across M, energy layered: 48.36 micro-eV
500 nm across M, spin drop simple: 1.3855 hbar
500 nm across M, spin drop layered: 1.3928 hbar
50 nm along M, energy simple: 88.26 micro-eV
50 nm along M, energy layered: 88.21 micro-eV
50 nm along M, spin drop simple: 1.0312 hbar
50 nm along M, spin drop layered: 1.0311 hbar
500 nm along M, gain at +k: 1.5923 bosons
500 nm along M, gain at -k: 0.5923 bosons
tilted case: 0.6 T at 60 deg
tilted case, M out of plane: 23.07 deg
tilted, drop along M, harmonic: 1.2118 hbar
tilted, naive projection: 0.9687 hbar
tilted, energy slope: 0.6474 hbar
tilted, exact large S: 0.6474 hbar
amplitude decay rate / frequency: 0.0168
magnon lifetime: 0.70 ns
anisotropy field tried: 0.5 mT
spin drop shift by anisotropy: -0.0103 hbar
thermal uniform magnons: 928
their share of 1 um^2 element spin: 2.7e-06
all thermal magnons / spin: 2.4 %
orbital share of moment: 4.8 %
all tests passed
```
